**Quadratic time-step bias of a symmetric DMC step with midpoint drift**

For a smooth positive trial function ψ on a torus, the step G = e^{τW/2} Φ e^{τT} Φ e^{τW/2} (T = ½∇², W = −E_L, Φ the midpoint half drift along v = ∇ln ψ) gives growth energy E₀ + cτ² and mixed energy E₀ + [c − ⟨(E_L − E₀)³⟩/24]τ² at leading order, with c = −⟨Rh⟩/⟨h⟩, h = φ₀/ψ, R the third-order error operator and averages over ψφ₀. The program asserts the 1D expansion of G through τ³ symbolically, and compares the derived coefficients with extrapolations of the dominant eigenpair of G, built by Fourier interpolation, for one particle and for two coupled particles. It also asserts the linear biases of Euler drifts and old-point weights, remainder exponents near 4 (exact flow) and 3 (midpoint), unbiased growth energy for an exact ψ, E₀ against the Mathieu value, and agreement of a walker run within four standard errors. For V = −10 eV·cos(2πx/5 Å) and ψ = exp[0.5 cos(2πx/5 Å)] the output shows E₀ = −4.9529 eV, c = −8.887 eV³ and a mixed coefficient of −11.018 eV³. A mixed-energy bias of magnitude 10⁻³ eV is reached at τ = 0.0095 eV⁻¹, 5.2 times the step that the leading-order (linear) Euler bias gives for the same target. In the printout G denotes 2π/a and E_G = ħ²G²/2m.

## Numerical check

```python
# Second-order DMC on a torus, smooth nodeless trial function psi, atomic units inside.
# v = grad ln psi, EL = H psi/psi, T = Lap/2, D = v.grad, W = -EL, K = T+D, L = K+W,
# h = phi0/psi, f0 = psi*phi0.  Step: G = e^{tW/2} Phi e^{tT} Phi e^{tW/2}, Phi g = g(phi(x)),
# phi(x) = x + s v(x + s v/2), s = t/2.  Under test: G = e^{tL} + t^3 R + O(t^4),
# R = -[D,[D,T]]/24 + [T,[T,D]]/12 - [W,[W,K]]/24 + [K,[K,W]]/12 + delta.grad/4,
# growth energy E0 + c t^2, c = -<Rh>/<h>; mixed energy coefficient c - <(EL-E0)^3>/24;
# observable A: -<(R+c)u>, (L+E0)u = A-<A> (averages over f0); explicit Euler
# drift in both halves gives linear bias in both energies, a one-sided weight in the mixed
# energy but not in the growth energy.
import numpy as np, sympy as sp
from scipy.constants import physical_constants as pc
from scipy.linalg import eigh, lu_factor, lu_solve
from scipy.special import mathieu_a
HA = pc['Hartree energy in eV'][0]; A0 = pc['Bohr radius'][0]*1e10

def cc(A, B, C):  # g -> [A,[B,C]] g
    inner = lambda g: B(C(g)) - C(B(g))
    return lambda g: A(inner(g)) - inner(A(g))

# ---- symbolic expansion in t through third order, generic v, W, g in one dimension
x = sp.Symbol('x'); v, W, g = [sp.Function(n)(x) for n in 'vWg']; fac = sp.factorial
dn = lambda f, n: sp.diff(f, x, n) if n else f
mul = lambda a, b: [sp.expand(sum(a[k]*b[n-k] for k in range(n+1))) for n in range(4)]
wser = [(W/2)**n/fac(n) for n in range(4)]
disp = [0] + [dn(v, m)*(v/2)**m/fac(m)/2**(m+1) for m in range(3)]
def s_heat(c):
    return [sp.expand(sum(dn(c[n-k], 2*k)/(2**k*fac(k)) for k in range(n+1))) for n in range(4)]
def s_drift(c):
    out = list(c); p = [1, 0, 0, 0]
    for m in range(1, 4):
        p = mul(p, disp)
        t = mul(p, [dn(c[n], m) if n+m <= 3 else 0 for n in range(4)])
        out = [sp.expand(o + q/fac(m)) for o, q in zip(out, t)]
    return out
ser = mul(wser, s_drift(s_heat(s_drift(mul(wser, [g, 0, 0, 0])))))
sT = lambda f: dn(f, 2)/2; sD = lambda f: v*dn(f, 1); sW = lambda f: W*f
sK = lambda f: sT(f) + sD(f); sL = lambda f: sp.expand(sK(f) + sW(f))
v1, v2, v3, v4 = [dn(v, n) for n in (1, 2, 3, 4)]; g1, g2, g3 = [dn(g, n) for n in (1, 2, 3)]
DDT = (2*v1**2 - v*v2)*g2 + (3*v1*v2 - v*v3)*g1/2
TTD = v2*g3 + v3*g2 + v4*g1/4
assert sp.expand(cc(sD, sD, sT)(g) - DDT) == 0 and sp.expand(cc(sT, sT, sD)(g) - TTD) == 0
assert sp.expand(cc(sW, sW, sK)(g) - dn(W, 1)**2*g) == 0
Rg = (-DDT/24 + TTD/12 - dn(W, 1)**2*g/24 + cc(sK, sK, sW)(g)/12
      + (-v**2*v2/24 - v*v1**2/6)*g1/4)
Lg = sL(g); L2g = sL(Lg)
assert sp.expand(ser[1] - Lg) == 0 and sp.expand(ser[2] - L2g/2) == 0
assert sp.expand(ser[3] - sL(L2g)/6 - Rg) == 0

# ---- Fourier collocation
a_A, V0_eV, alpha, U_eV, beta = 5.0, 10.0, 0.5, 3.0, 0.2
box = a_A/A0; Gk = 2*np.pi/box; EG = Gk**2/2; V0 = V0_eV/HA; U = U_eV/HA

class Torus:
    def __init__(s, d, n, lnpsi, drift, pot):
        mesh = lambda q: np.stack(np.meshgrid(*[q]*d, indexing='ij'), -1).reshape(-1, d)
        s.X = X = mesh(np.arange(n)*box/n); s.K = mesh((np.arange(n) - n//2)*Gk)
        s.Finv = np.exp(-1j*s.K@X.T)/len(X); s.E = np.exp(1j*X@s.K.T)
        s.k2 = (s.K**2).sum(1); s.drift = drift
        gr = [s.spec(1j*s.K[:, j]) for j in range(d)]; Tm = s.spec(-s.k2/2); Tm = (Tm + Tm.T)/2
        vv = drift(X); psi = np.exp(lnpsi(X)); r = range(d)
        kin = 0.5*(sum(gr[j]@vv[:, j] for j in r) + (vv**2).sum(1))
        assert max(abs(gr[j]@lnpsi(X) - vv[:, j]).max() for j in r) < 1e-11
        assert abs(Tm@psi/psi - kin).max() < 1e-8
        V = kin if pot is None else pot(X)
        s.EL = EL = V - kin
        ev, Q = eigh(np.diag(V) - Tm); s.E0 = ev[0]; s.gap = ev[1] - ev[0]
        phi = Q[:, 0]*np.sign(Q[:, 0].sum()); h = phi/psi; s.hmin = h.min()/h.max()
        s.f0 = f0 = psi*phi/(psi@phi); s.Evmc = psi**2@EL/(psi@psi)
        T = lambda q: Tm@q; D = lambda q: sum(vv[:, j]*(gr[j]@q) for j in r)
        Wo = lambda q: -EL*q; Ko = lambda q: T(q) + D(q)
        J = [[gr[j]@vv[:, i] for j in r] for i in r]
        acc = [sum(J[i][k]*vv[:, k] for k in r) for i in r]
        dl = [-sum(vv[:, j]*vv[:, k]*(gr[k]@J[i][j]) for j in r for k in r)/24
              - sum(J[i][j]*acc[j] for j in r)/6 for i in r]
        RTD = lambda q: -cc(D, D, T)(q)/24 + cc(T, T, D)(q)/12
        RW = lambda q: -cc(Wo, Wo, Ko)(q)/24 + cc(Ko, Ko, Wo)(q)/12
        RRK = lambda q: sum(dl[i]*(gr[i]@q) for i in r)/4
        nrm = f0@h
        s.cW = -(phi**2)@sum((gr[j]@EL)**2 for j in r)/24
        assert abs(s.cW + f0@RW(h)/nrm) < 1e-9
        s.cTD = -f0@RTD(h)/nrm; s.cRK = -f0@RRK(h)/nrm; s.c = s.cW + s.cTD + s.cRK
        e = EL - s.E0; assert abs(f0@e) < 1e-10
        s.var = f0@e**2; s.m3 = f0@e**3; s.cmix = s.c - s.m3/24
        s.b = f0@sum(acc[i]*(gr[i]@h) for i in r)/nrm/4
        s.A = np.cos(Gk*X[:, 0]); s.A0 = f0@s.A
        u = Q[:, 1:]@((Q[:, 1:].T@(psi*(s.A - s.A0)))/(ev[0] - ev[1:]))/psi
        s.cA = -f0@(RTD(u) + RW(u) + RRK(u) + s.c*u)
    def spec(s, m): return ((s.E*m)@s.Finv).real
    def matrix(s, t, flow, sym=True):
        P = (np.exp(1j*flow(s.drift, s.X, t/2)@s.K.T)@s.Finv).real
        core = P@s.spec(np.exp(-t*s.k2/2))@P; w = np.exp(-t*s.EL/2)
        return w[:, None]*core*w[None, :] if sym else (w*w)[:, None]*core
    def bias(s, t, flow, sym=True):  # biases of growth energy, mixed energy, <cos u1>
        M = s.matrix(t, flow, sym); n = len(M)
        lu = lu_factor(M - np.exp(-t*(s.E0 - 0.02))*np.eye(n)); p = np.ones(n); f = np.ones(n)
        for _ in range(40):
            p = lu_solve(lu, p); p /= p.sum(); f = lu_solve(lu, f, trans=1); f /= f.sum()
        assert p.min() > 0
        return np.array([-np.log(f@M@p/(f@p))/t - s.E0, f@s.EL - s.E0, f@s.A - s.A0])
    def limit(s, flow, power, sym=True):
        ts = np.array([0.008, 0.004, 0.002])*HA
        q = np.array([s.bias(t, flow, sym)/t**power for t in ts])
        return np.polyfit(ts/ts[0], q, 2)[-1]

midpoint = lambda F, X, s: X + s*F(X + s*F(X)/2)
euler = lambda F, X, s: X + s*F(X)
exact = lambda F, X, s: 2*np.arctan2(np.sin(Gk*X/2)*np.exp(-alpha*Gk**2*s), np.cos(Gk*X/2))/Gk
close = lambda p, q, rel: abs(p - q) < rel*abs(q) + 1e-8
d1 = lambda X: -alpha*Gk*np.sin(Gk*X); l1 = lambda X: alpha*np.cos(Gk*X[:, 0])
m = Torus(1, 41, l1, d1, lambda X: -V0*np.cos(Gk*X[:, 0]))
Emat = EG*mathieu_a(0, 2*V0/EG)/4; assert abs(Emat - m.E0) < 1e-8
tc = 0.02*HA; lam = abs(np.linalg.eigvals(m.matrix(tc, midpoint))).max()
assert abs(-np.log(lam)/tc - m.E0 - m.bias(tc, midpoint)[0]) < 1e-11
lm = m.limit(midpoint, 2); lx = m.limit(exact, 2); le = m.limit(euler, 1)
lo = m.limit(midpoint, 1, False)
assert close(lm[0], m.c, 2e-4) and close(lm[1], m.cmix, 2e-4) and close(lm[2], m.cA, 2e-4)
assert close(lx[0], m.cW + m.cTD, 2e-4)
assert close(le[0], m.b, 1e-3) and close(le[1], m.b, 1e-3) and close(lo[1], m.var/2, 1e-3)
assert abs(m.bias(tc, midpoint, False)[0] - m.bias(tc, midpoint)[0]) < 1e-11
r4 = [m.bias(t, exact)[0] - (m.cW + m.cTD)*t*t for t in (0.01*HA, 0.005*HA)]
r3 = [m.bias(t, midpoint)[0] - m.bias(t, exact)[0] - m.cRK*t*t for t in (0.004*HA, 0.002*HA)]
p4 = np.log2(r4[0]/r4[1]); p3 = np.log2(r3[0]/r3[1])
assert abs(p4 - 4) < 0.15 and abs(p3 - 3) < 0.25
ex = Torus(1, 41, l1, d1, None); bx = ex.bias(0.05*HA, midpoint); lex = ex.limit(midpoint, 2)
assert abs(bx[0]) < 1e-11 and abs(bx[1]) < 1e-11 and close(lex[2], ex.cA, 2e-4) and abs(bx[2]) > 1e-5
cs = lambda X: np.cos(Gk*X).sum(1); rel = lambda X: Gk*(X[:, 0] - X[:, 1])
d2 = lambda X: d1(X) + beta*Gk*np.sin(rel(X))[:, None]*np.array([1.0, -1.0])
m2 = Torus(2, 21, lambda X: alpha*cs(X) - beta*np.cos(rel(X)), d2,
           lambda X: -V0*cs(X) + U*np.cos(rel(X)))
l2 = m2.limit(midpoint, 2); l2e = m2.limit(euler, 1)
assert close(l2[0], m2.c, 1e-3) and close(l2[1], m2.cmix, 1e-3) and close(l2[2], m2.cA, 1e-3)
assert close(l2e[0], m2.b, 2e-3) and close(l2e[1], m2.b, 2e-3)
t1 = np.sqrt(1e-3/HA/abs(m.cmix)); tE = 1e-3/HA/abs(m.b)
b1 = m.bias(t1, midpoint)[1]*HA; bE = m.bias(tE, euler)[1]*HA; assert abs(abs(b1) - 1e-3) < 5e-5

# ---- walker simulation with systematic resampling
ELf = lambda y: EG*(alpha*np.cos(Gk*y) - alpha**2*np.sin(Gk*y)**2) - V0*np.cos(Gk*y)
assert abs(ELf(m.X[:, 0]) - m.EL).max() < 1e-11
t = 0.05*HA; N, neq, nst = 10000, 200, 1500; rng = np.random.default_rng(7)
y = rng.normal(0, 1.5, N); e0 = ELf(y); em = []; wm = []
for it in range(neq + nst):
    y = midpoint(d1, midpoint(d1, y, t/2) + np.sqrt(t)*rng.standard_normal(N), t/2)
    e1 = ELf(y); w = np.exp(-t*(e0 + e1)/2); cw = np.cumsum(w)
    if it >= neq: em.append(w@e1/cw[-1]); wm.append(cw[-1]/N)
    idx = np.minimum(np.searchsorted(cw/cw[-1], (np.arange(N) + rng.random())/N), N - 1)
    y = y[idx]; e0 = e1[idx]
bm = np.reshape(em, (30, -1)).mean(1); bg = -np.log(np.reshape(wm, (30, -1)).mean(1))/t
sm, sg = bm.std(ddof=1)/30**0.5, bg.std(ddof=1)/30**0.5; ref = m.bias(t, midpoint)
assert abs(bm.mean() - m.E0 - ref[1]) < 4*sm and abs(bg.mean() - m.E0 - ref[0]) < 4*sg
assert abs(ref[1]) > 5*sm

print(f"a = {a_A} A, V0 = {V0_eV} eV, alpha = {alpha}, G = {Gk/A0:.5f} 1/A")
print(f"hbar^2/m = {HA*A0**2:.5f} eV A^2, E_G = {EG*HA:.5f} eV, Mathieu q = {2*V0/EG:.5f}")
print(f"E0 = {m.E0*HA:.6f} eV = {m.E0:.7f} Ha; Mathieu E0 = {Emat*HA:.6f} eV")
print(f"E_VMC = {m.Evmc*HA:.5f} eV, gap = {m.gap*HA:.4f} eV, hmin/hmax = {m.hmin:.4f}")
x0, xi = 1.0/A0, 0.5; ya = midpoint(d1, x0, t/2); z = ya + np.sqrt(t)*xi; x1 = midpoint(d1, z, t/2)
print(f"step: tau = {t/HA:.3f} 1/eV = {t:.4f} 1/Ha, x = {x0*A0:.3f} A, xi = {xi}")
print(f"step: v(x) = {d1(x0)*A0*HA:.5f} eV A, midpoint = {(x0 + t/4*d1(x0))*A0:.5f} A")
print(f"step: v(midpoint) = {d1(x0 + t/4*d1(x0))*A0*HA:.5f} eV A, y = {ya*A0:.5f} A")
print(f"step: diffusion width = {np.sqrt(t)*A0:.5f} A, z = {z*A0:.5f} A, x' = {x1*A0:.5f} A")
print(f"step: EL(x) = {ELf(x0)*HA:.5f} eV, EL(x') = {ELf(x1)*HA:.5f} eV")
print(f"step: weight with E_T = E0: {np.exp(-t*((ELf(x0) + ELf(x1))/2 - m.E0)):.5f}")
H2, H3 = HA**2, HA**3
print(f"c parts: weight {m.cW*H3:.4f}, T-D split {m.cTD*H3:.4f}, midpoint {m.cRK*H3:.4f} eV^3")
print(f"c: formula {m.c*H3:.4f}, eigenpair {lm[0]*H3:.4f} eV^3; c = {m.c:.5e} Ha^3")
print(f"<(EL-E0)^3> = {m.m3*H3:.4f} eV^3, Var(EL) = {m.var*H2:.4f} eV^2")
print(f"c_mix: formula {m.cmix*H3:.4f}, eigenpair {lm[1]*H3:.4f} eV^3; {m.cmix:.5e} Ha^3")
print(f"<cos u> = {m.A0:.6f}; c_A: formula {m.cA*H2:.4f}, eigenpair {lm[2]*H2:.4f} eV^2")
print(f"exact flow c: formula {(m.cW + m.cTD)*H3:.4f}, eigenpair {lx[0]*H3:.4f} eV^3")
print(f"Euler b: formula {m.b*H2:.4f}, growth {le[0]*H2:.4f}, mixed {le[1]*H2:.4f} eV^2")
print(f"old-point weight slope: formula {m.var/2*H2:.4f}, eigenpair {lo[1]*H2:.4f} eV^2")
print(f"remainder exponent: exact flow {p4:.3f}, midpoint minus exact {p3:.3f}")
print("tau(1/eV) | bias in eV: growth, mixed, c_mix tau^2, Euler mixed, old-weight mixed")
for te in (0.04, 0.02, 0.01, 0.005):
    q = te*HA; bb = m.bias(q, midpoint)*HA
    print(f"{te:.3f} | {bb[0]:.4e} {bb[1]:.4e} {m.cmix*q*q*HA:.4e} "
          f"{m.bias(q, euler)[1]*HA:.4e} {m.bias(q, midpoint, False)[1]*HA:.4e}")
print(f"1e-3 eV target: tau = {t1/HA:.5f} 1/eV = {t1:.4f} 1/Ha, actual bias {b1:.3e} eV")
print(f"1e-3 eV target, Euler: tau = {tE/HA:.5f} 1/eV, actual {bE:.3e} eV, ratio {t1/tE:.2f}")
print(f"exact psi, tau 0.05 1/eV: growth bias {bx[0]*HA:.1e} eV, <cos u> bias {bx[2]:.4e}")
print(f"exact psi c_A: formula {ex.cA*H2:.4f}, eigenpair {lex[2]*H2:.4f} eV^2")
print(f"two particles: U = {U_eV} eV, beta = {beta}, E0 = {m2.E0*HA:.5f} eV")
print(f"two particles c: formula {m2.c*H3:.3f}, eigenpair {l2[0]*H3:.3f} eV^3")
print(f"two particles c_mix: formula {m2.cmix*H3:.3f}, eigenpair {l2[1]*H3:.3f} eV^3")
print(f"two particles c_A: formula {m2.cA*H2:.4f}, eigenpair {l2[2]*H2:.4f} eV^2")
print(f"two particles Euler b: formula {m2.b*H2:.4f}, eigenpair {l2e[0]*H2:.4f} eV^2")
print(f"walkers: N = {N}, {neq} + {nst} steps, 30 blocks, tau = {t/HA:.3f} 1/eV")
print(f"walkers mixed = {bm.mean()*HA:.4f} +- {sm*HA:.4f} eV, eigenpair {(m.E0 + ref[1])*HA:.4f} eV")
print(f"walkers growth = {bg.mean()*HA:.4f} +- {sg*HA:.4f} eV, eigenpair {(m.E0 + ref[0])*HA:.4f} eV")
print(f"tau 0.05 1/eV: mixed bias {ref[1]*HA:.4f} eV, c_mix tau^2 = {m.cmix*t*t*HA:.4f} eV")
print("checks complete")
```

Output:

```
a = 5.0 A, V0 = 10.0 eV, alpha = 0.5, G = 1.25664 1/A
hbar^2/m = 7.61996 eV A^2, E_G = 6.01648 eV, Mathieu q = 3.32420
E0 = -4.952907 eV = -0.1820160 Ha; Mathieu E0 = -4.952907 eV
E_VMC = -3.79248 eV, gap = 9.6443 eV, hmin/hmax = 0.2116
step: tau = 0.050 1/eV = 1.3606 1/Ha, x = 1.000 A, xi = 0.5
step: v(x) = -4.55343 eV A, midpoint = 0.94308 A
step: v(midpoint) = -4.43606 eV A, y = 0.88910 A
step: diffusion width = 0.61725 A, z = 1.19772 A, x' = 1.07921 A
step: EL(x) = -3.52106 eV, EL(x') = -2.92496 eV
step: weight with E_T = E0: 0.91714
c parts: weight -5.9295, T-D split -3.1507, midpoint 0.1930 eV^3
c: formula -8.8872, eigenpair -8.8872 eV^3; c = -4.41074e-04 Ha^3
<(EL-E0)^3> = 51.1384 eV^3, Var(EL) = 8.3229 eV^2
c_mix: formula -11.0179, eigenpair -11.0179 eV^3; -5.46825e-04 Ha^3
<cos u> = 0.621535; c_A: formula 2.1667, eigenpair 2.1667 eV^2
exact flow c: formula -9.0802, eigenpair -9.0802 eV^3
Euler b: formula -0.5460, growth -0.5460, mixed -0.5460 eV^2
old-point weight slope: formula 4.1614, eigenpair 4.1614 eV^2
remainder exponent: exact flow 3.978, midpoint minus exact 2.979
tau(1/eV) | bias in eV: growth, mixed, c_mix tau^2, Euler mixed, old-weight mixed
0.040 | -1.4224e-02 -1.7682e-02 -1.7629e-02 -3.9967e-02 1.5986e-01
0.020 | -3.5543e-03 -4.4097e-03 -4.4072e-03 -1.5494e-02 8.1482e-02
0.010 | -8.8852e-04 -1.1018e-03 -1.1018e-03 -6.6095e-03 4.1165e-02
0.005 | -2.2215e-04 -2.7543e-04 -2.7545e-04 -3.0181e-03 2.0693e-02
1e-3 eV target: tau = 0.00953 1/eV = 0.2592 1/Ha, actual bias -1.000e-03 eV
1e-3 eV target, Euler: tau = 0.00183 1/eV, actual -1.039e-03 eV, ratio 5.20
exact psi, tau 0.05 1/eV: growth bias -1.1e-13 eV, <cos u> bias 1.2238e-03
exact psi c_A: formula 0.4659, eigenpair 0.4659 eV^2
two particles: U = 3.0 eV, beta = 0.2, E0 = -8.52894 eV
two particles c: formula -13.186, eigenpair -13.186 eV^3
two particles c_mix: formula -15.840, eigenpair -15.840 eV^3
two particles c_A: formula 1.7577, eigenpair 1.7577 eV^2
two particles Euler b: formula -1.0195, eigenpair -1.0195 eV^2
walkers: N = 10000, 200 + 1500 steps, 30 blocks, tau = 0.050 1/eV
walkers mixed = -4.9788 +- 0.0009 eV, eigenpair -4.9806 eV
walkers growth = -4.9732 +- 0.0009 eV, eigenpair -4.9751 eV
tau 0.05 1/eV: mixed bias -0.0277 eV, c_mix tau^2 = -0.0275 eV
checks complete
```
